# Ground-state energies of cubic and spherical quantum dots of equal volume

## Problem

An electron is confined in a semiconductor dot. Treat it in the effective-mass approximation: one particle with a constant, isotropic mass $m$, zero potential inside the dot, and an impenetrable wall at the surface. The confinement energy is the ground-state energy measured from the bottom of the well. Spin plays no part.

(a) Find the confinement energy of a cube of side $L$.

(b) Find the confinement energy of a sphere of radius $R$.

(c) The two dots have the same volume and the same mass. Which has the higher energy, and by what percentage?

(d) Evaluate both energies for $m=0.067\,m_e$ and a volume equal to that of a cube of side 15.0 nm. These are rough values for an electron in a GaAs dot. By how much must the sphere shrink to reach the energy of the cube?

(e) Find the first excited level of each dot. Then judge how temperature, band non-parabolicity and electron-hole attraction affect the use of these numbers.

## Hints

1. In the cube, try a product of three functions, one for each coordinate. Each must vanish at both ends of its interval.
2. In the sphere, write $\psi=u(r)/r$ for a state without angular dependence. What must $u$ do at $r=0$?
3. To rule out a lower level with angular momentum, look at the sign of the centrifugal term.
4. Equal volume fixes $L/R$. Eliminate one length before inserting numbers.
5. For the first excited level of the sphere, try $u=\sin x/x-\cos x$ with $x=kr$.

## Full solution

### (a) The cube

Inside the dot,

$$-\frac{\hbar^2}{2m}\nabla^2\psi=E\psi ,$$

with $\psi=0$ on the wall. Place the cube at $0<x,y,z<L$ and insert $\psi=X(x)Y(y)Z(z)$. Division by $\psi$ gives

$$\frac{X''}{X}+\frac{Y''}{Y}+\frac{Z''}{Z}=-\frac{2mE}{\hbar^2}.$$

Each term on the left depends on a different coordinate, so each is a constant. If $X''/X$ were zero or positive, $X$ would be a straight line or a combination of real exponentials, and neither can vanish at both ends without vanishing everywhere. The constant is therefore negative, $X''=-k_x^2X$. The condition $X(0)=0$ selects $\sin k_xx$, and $X(L)=0$ gives $k_x=n_x\pi/L$ with $n_x=1,2,\dots$ The value $n_x=0$ gives no wave function. The same holds for $y$ and $z$, so

$$E=\frac{\pi^2\hbar^2}{2mL^2}\left(n_x^2+n_y^2+n_z^2\right).$$

Products of sines form a complete set in the cube, so no level has been missed. The lowest has all three numbers equal to one:

$$E_{\rm cube}=\frac{3\pi^2\hbar^2}{2mL^2}.$$

### (b) The sphere

The potential depends on $r$ alone, so the states can be chosen as $\psi=[u(r)/r]\,Y_{l\mu}(\theta,\varphi)$. For the radial part,

$$\frac{d}{dr}\frac{u}{r}=\frac{u'}{r}-\frac{u}{r^2},\qquad r^2\frac{d}{dr}\frac{u}{r}=ru'-u .$$

Differentiating the last expression gives $ru''+u'-u'=ru''$, and dividing by $r^2$ leaves $u''/r$. The angular part of the Laplacian contributes $-l(l+1)/r^2$. After multiplication by $r$,

$$-\frac{\hbar^2}{2m}u''+\frac{\hbar^2l(l+1)}{2mr^2}u=Eu .$$

The second term is the centrifugal energy. For $l>0$ its mean value is positive. The mean of the first term, in any state with $u(0)=u(R)=0$, is at least the lowest $l=0$ energy, by the variational principle. The ground state therefore has $l=0$, and

$$u''=-k^2u,\qquad k^2=\frac{2mE}{\hbar^2},\qquad u=A\sin kr+B\cos kr .$$

A nonzero $B$ would make $\psi$ diverge as $B/r$ at the centre, so $B=0$. The wall requires $\sin kR=0$, and the smallest allowed value is $kR=\pi$. Hence

$$E_{\rm sphere}=\frac{\pi^2\hbar^2}{2mR^2}.$$

### (c) Equal volumes

Dividing the two energies cancels $\pi^2\hbar^2/2m$:

$$\frac{E_{\rm cube}}{E_{\rm sphere}}=\frac{3R^2}{L^2}.$$

Equal volume means $L^3=4\pi R^3/3$, so $L=(4\pi/3)^{1/3}R=1.612\,R$. Then

$$\frac{E_{\rm cube}}{E_{\rm sphere}}=\frac{3}{(4\pi/3)^{2/3}}=\frac{3^{5/3}}{(4\pi)^{2/3}}=1.1545 .$$

The cube has the higher energy, by about 15.5 percent of the sphere's energy. Mass and volume have dropped out, because both energies scale as $1/(mV^{2/3})$.

A variational calculation in three dimensions confirms the ratio. It used polynomials of total degree up to six, multiplied by a factor that vanishes on the wall, and assumed neither separated coordinates nor a spherical ground state. It gave 1.154504, equal to the formula in all printed digits.

The geometry makes the sign plausible. The centre of a cube face lies at $L/2=0.806R$ from the middle, closer than the wall of the sphere. The cube regains this volume along its edges, whose midpoints lie at $L/\sqrt2=1.140R$, and in its corners, which reach out to $\sqrt3L/2=1.396R$. Near an edge, however, two of the three sines in the wave function are small, and near a corner all three are. The electron makes little use of that space.

The equal-volume condition matters. A sphere inscribed in the cube has $L=2R$, and the ratio becomes $3/4$: the cube now has the lower energy, because it contains the whole sphere and more.

### (d) Numbers for a 15 nm dot

With $\hbar^2/2m_e=0.038100$ eV nm²,

$$E_{\rm cube}=\frac{3\pi^2\times0.038100}{0.067\times15.0^2}\ {\rm eV}=74.8\ {\rm meV}.$$

The volume is 3375 nm³, which gives $R=(3\times3375/4\pi)^{1/3}=9.305$ nm and

$$E_{\rm sphere}=\frac{\pi^2\times0.038100}{0.067\times9.305^2}\ {\rm eV}=64.8\ {\rm meV}.$$

The difference is 10.0 meV.

A smaller sphere of radius $R'$ reaches the energy of the cube when $\pi^2/R'^2=3\pi^2/L^2$, that is, when $R'=L/\sqrt3=8.66$ nm. This is $0.9307R$, a radius 6.9 percent smaller, and the volume is multiplied by $0.9307^3=0.806$. In this model, then, a 7 percent uncertainty in radius is enough to hide the difference between the two shapes.

### (e) Excited levels and neglected effects

The first excited level of the cube has quantum numbers $(2,1,1)$ in any order. The sum of squares is 6 instead of 3, so the energy is $2E_{\rm cube}=149.7$ meV, with three states.

For the sphere with $l=1$, let $x=kr$. The radial equation becomes $u''=(2/x^2-1)u$, with derivatives taken with respect to $x$. For $u=\sin x/x-\cos x$,

$$u'=\frac{\cos x}{x}-\frac{\sin x}{x^2}+\sin x,$$

$$u''=-\frac{\sin x}{x}-\frac{2\cos x}{x^2}+\frac{2\sin x}{x^3}+\cos x=\left(\frac{2}{x^2}-1\right)u .$$

This solution vanishes at the origin as required. The wall condition is $\tan x=x$ at $x=kR$, with first positive root 4.4934. The level lies at $(4.4934/\pi)^2=2.046$ times the ground energy, or 132.6 meV, again with three states. It is the first excited level: the second $l=0$ level lies at four times the ground energy, and larger $l$ adds more centrifugal energy. The cube exceeds the sphere here by a factor $2\times1.1545/2.046=1.129$, so the 15.5 percent belongs to the ground state and not to the whole spectrum.

**Temperature.** At 300 K, $k_BT=25.9$ meV, while the spacing in the sphere is $132.6-64.8=67.8$ meV. For a single electron in equilibrium, the three excited states together have a population of $3e^{-67.8/25.9}\approx0.2$ relative to the ground state. The mean energy at room temperature is therefore not the ground-state energy. This estimate is for hard walls: the finite barrier of the first variation reduces the spacing to about 49 meV and roughly doubles the relative population.

**Non-parabolicity.** The geometry fixes $k$, but in the conduction band of GaAs the energy above the band edge rises more slowly than $k^2$. A simple two-band estimate replaces the parabolic energy $E_p$ by the solution of

$$E(1+\alpha E)=E_p,\qquad E=\frac{-1+\sqrt{1+4\alpha E_p}}{2\alpha}.$$

With $\alpha=(1-m/m_e)^2/E_g$ and a rough gap $E_g=1.42$ eV, $\alpha=0.613$ eV⁻¹. The energies become 71.7 meV for the cube and 62.4 meV for the sphere, and the excess falls slightly, to 14.8 percent.

**Electron-hole attraction.** An optical transition also involves a hole. If both particles occupy the hard-wall ground state of the sphere, the mean attraction is $1.786\,e^2/(4\pi\varepsilon_0\varepsilon_rR)$, where 1.786 is the integral over the two charge densities. With a rough $\varepsilon_r=12.9$, taken equal inside and outside, this is 21.4 meV, about twice the energy difference between the shapes. The same estimate for the cube gives 22.7 meV, however, so the attraction lowers both pair energies almost equally and reduces their difference by only about 1 meV. These are first-order estimates. With a single isotropic hole mass of roughly $0.45\,m_e$, mixing with higher levels of both particles lowers the pair energy in the sphere by about 2 meV more. In GaAs the heavy- and light-hole bands also mix in such a dot, so a single hole mass gives only a rough picture of the hole. The band gap and the hole's own confinement energy must also be added before comparison with a spectrum.

**The real dot.** GaAs dots embedded in Al₀.₃Ga₀.₇As can have dimensions of this order, but they are neither perfect cubes nor perfect spheres, and they can be flatter than both. Their barrier for electrons is only about 0.25 eV, a rough value. The hard wall then distorts the ratio much more than the parabolic band does: for the dots above, a finite barrier lowers the energies by about 30 percent and nearly halves the excess, as the first variation shows. The 15.5 percent is a property of the ideal shapes, not a forecast for a grown dot.

## Variation 1: a barrier of finite height

*Keep both volumes and the mass $0.067\,m_e$ everywhere, but let the potential outside be $V_0=0.25$ eV. Does the excess grow or shrink?*

For the sphere, the inner solution is still $u=A\sin kr$. Outside, a bound state decays as $u=Ce^{-\kappa r}$ with $\kappa^2=2m(V_0-E)/\hbar^2$. With equal masses, $\psi$ and its slope are continuous, and so are $u$ and $u'$. Dividing the two conditions gives

$$k\cot kR=-\kappa .$$

The right side is negative, so a bound state needs $kR>\pi/2$. Since $k^2<2mV_0/\hbar^2$, this requires $V_0>\pi^2\hbar^2/(8mR^2)=E_{\rm sphere}/4=16$ meV, where $E_{\rm sphere}$ is the hard-wall value. The present barrier is far above this threshold. The root is $E=47.5$ meV, 27 percent below the hard-wall value. There $k=0.289$ nm⁻¹ and $\kappa=0.597$ nm⁻¹, and $k\cot kR=-0.595$ nm⁻¹ agrees with $-\kappa$ within the rounding of $E$. The decay length $1/\kappa$ is 1.68 nm.

The finite cube does not separate. A sum of three one-dimensional wells would put $2V_0$ outside the edges and $3V_0$ outside the corners, instead of $V_0$. Because that potential is nowhere lower than the true one, its ground energy, 51.7 meV, is an upper bound. Diagonalization with the true potential, using 20 even cosines per axis in a box of side 35 nm, gives 51.5 meV, which is 31 percent below the hard-wall cube. The excess over the sphere shrinks to 8.4 percent.

The direction follows from a high-barrier estimate. For $k\ll\kappa$, the matching condition gives $kR\approx\pi-k/\kappa$, or $k(R+\delta)\approx\pi$ with $\delta=1/\kappa$. The wall has in effect moved outward by $\delta$. The one-dimensional well of width $L$ obeys $k\tan(kL/2)=\kappa$, which likewise gives $k(L+2\delta)\approx\pi$. At leading order $\delta=\hbar/\sqrt{2mV_0}$ is the same for both shapes. The sum of three such wells differs from the true cube only outside the edges and corners. There the wave function is already of second order in $\delta$ or smaller, so the difference does not affect the energy to first order. To that order,

$$E_{\rm sphere}\to E_{\rm sphere}\left(1-\frac{2\delta}{R}\right),\qquad E_{\rm cube}\to E_{\rm cube}\left(1-\frac{4\delta}{L}\right).$$

At equal volume $L=1.612R$, so $4\delta/L=2.48\,\delta/R$. The cube loses the larger fraction, and the ratio falls. At 0.25 eV the estimate gives only this direction, not the size of the change: $k/\kappa$ is about 0.5 there, and the two formulas would leave an excess of only 2 percent instead of 8.4. As $V_0\to\infty$, $\delta\to0$ and the 15.5 percent returns.

The mass in the barrier is in fact somewhat larger. With a rough $0.090\,m_e$ there, and continuity of $(1/m)\,d\psi/dr$ in place of the slope, the sphere's level drops further, to 45.1 meV. The cube was not recalculated for this case.

## Variation 2: a flattened dot

*Return to hard walls. At fixed volume, press the cube into a box of width $b$ in both lateral directions and height $h=\eta b$. How does the energy change, in particular for $\eta=1/2$?*

Equal volume means $\eta b^3=L^3$, so $b=L\eta^{-1/3}$ and $h=L\eta^{2/3}$. The separation used in (a) gives

$$E_{\rm box}=\frac{\pi^2\hbar^2}{2m}\left(\frac{2}{b^2}+\frac{1}{h^2}\right),\qquad \frac{E_{\rm box}}{E_{\rm cube}}=\frac{2\eta^{2/3}+\eta^{-4/3}}{3}.$$

The derivative of the ratio is

$$\frac{4}{9}\left(\eta^{-1/3}-\eta^{-7/3}\right)=\frac{4}{9}\,\eta^{-7/3}(\eta^2-1),$$

which is negative for $\eta<1$ and positive for $\eta>1$. The cube is thus the lowest of these boxes. For $\eta\to0$ the term $1/h^2$ dominates, and the energy tends to that of a thin quantum well, $\pi^2\hbar^2/2mh^2$.

For $\eta=1/2$ the ratio is $(1.260+2.520)/3=1.260$. The box measures 18.9 nm by 18.9 nm by 9.45 nm, and its energy is 94.3 meV, 26 percent above the cube. Flattening by a factor of two therefore costs more than replacing the sphere by the cube.

If the sphere is flattened to the same height-to-width ratio at the same volume, a variational calculation gives 80.1 meV for the resulting spheroid, a rise of 23.5 percent. The flattened box lies 17.8 percent above this spheroid, not far from the original 15.5 percent. Against the unflattened sphere, the excess is $94.3/64.8-1$, or about 45 percent. A comparison meant to separate the effect of edges and corners from that of flattening must therefore hold both the volume and the height-to-width ratio fixed.

## Calculated quantities

```
Closed-form ratio E_cube/E_sphere: 1.154504
Ratio from 3D variational calculation: 1.154504
Cube excess: 15.45 %
L/R at equal volume: 1.61199
Sphere volume factor giving cube energy: 0.8061
Sphere radius factor giving cube energy: 0.9307
hbar^2/(2 m_e): 0.038100 eV nm^2
Input effective mass: 0.067 m_e
Input cube side L: 15.0 nm
Common volume: 3375 nm^3
Sphere radius R: 9.305 nm
Hard-wall cube energy: 74.83 meV
Hard-wall sphere energy: 64.82 meV
Hard-wall difference: 10.01 meV
Input barrier height: 0.25 eV
Decay length in barrier (sphere): 1.68 nm
Finite-barrier cube energy: 51.5 meV
Separable-well upper bound for cube: 51.7 meV
Finite-barrier sphere energy: 47.5 meV
Finite-barrier cube excess: 8.4 %
Cube energy lowered by leakage: 31 %
Sphere energy lowered by leakage: 27 %
Input barrier mass: 0.090 m_e
Finite-barrier sphere with barrier mass: 45.1 meV
Input height/width of flattened dots: 0.50
Flattened box width: 18.90 nm
Flattened box height: 9.45 nm
Flattened box energy (hard wall): 94.3 meV
Flattened spheroid energy (hard wall): 80.1 meV
Box rise on flattening: 26.0 %
Spheroid rise on flattening: 23.5 %
Flattened box excess over spheroid: 17.8 %
Input band gap: 1.42 eV
Non-parabolicity alpha: 0.613 1/eV
Non-parabolic cube energy: 71.7 meV
Non-parabolic sphere energy: 62.4 meV
Non-parabolic cube excess: 14.8 %
Input relative permittivity: 12.9
Electron-hole integral (units of 1/R): 1.7861
Electron-hole attraction in sphere: 21.4 meV
Input temperature: 300 K
Thermal energy kT: 25.9 meV
First l=1 root of sphere: 4.4934
Hard-wall sphere first level spacing: 67.8 meV
```
